\section*{Intensity-modulation transfer function of a lossless saturated semiconductor optical amplifier}

\section{What dimensions and locality fix}

A steady beam enters a semiconductor amplifier and carries a small relative power modulation at angular frequency $\omega$. The quantity sought is the ratio $H$ of the relative modulation at the output to that at the input. It is dimensionless.

Consider first a thin slab of the amplifier. If the transit delay is set aside, its small-signal behaviour involves the carrier lifetime $\tau$, the local power $P$, the saturation power $P_{\rm sat}$ and the local gain per length $g$. The dimensionless groups are $\omega\tau$ and $p=P/P_{\rm sat}$. Since $g$ supplies the only inverse length, the relative modulation $m$ must change over the slab as
\begin{equation}
\frac{dm}{m}=-K(p,\omega\tau)\,g\,dz .
\label{eq:K}
\end{equation}
Without waveguide loss the mean power grows as $dp=gp\,dz$, so $g\,dz=dp/p$ and the length disappears:
\begin{equation}
\frac{dm}{m}=-K(p,\omega\tau)\frac{dp}{p}
\quad\Rightarrow\quad
H=\frac{\varphi(p_{\rm in},\omega\tau)}{\varphi(p_{\rm out},\omega\tau)},
\label{eq:form}
\end{equation}
where $d\ln\varphi/dp=K/p$. The response is therefore a quotient of one function taken at the two end powers. This agrees with the rule that the responses of two amplifiers in series multiply. With waveguide loss $\alpha$ the quotient form survives in a uniform amplifier, because $g$ depends only on $p$ in the steady state, but $\varphi$ then depends also on the ratio of $\alpha$ to the unsaturated gain per length. The carrier dynamics must now supply $\varphi$.

\section{Assumptions and theorem}

The amplifier occupies $0<z<L$. Its active region has width $w$ and thickness $d$, and a fraction $\Gamma$ of the optical mode lies in it. The assumptions are:
\begin{enumerate}
\item There is no waveguide loss and no facet reflection, and amplified spontaneous emission does not load the gain.
\item The gain is $g=\Gamma a(N-N_0)$, with carrier density $N$, differential gain $a$ and transparency density $N_0$. It follows $N$ without delay.
\item Carriers are supplied at a constant, uniform rate $J$ per volume and recombine at the rate $N/\tau$. Their diffusion along $z$ is neglected.
\item Power travels at one group velocity $v$, and the signal spectrum is narrow compared with the gain spectrum.
\item The modulation is small enough for first-order theory.
\end{enumerate}
Let $g_0$ be the gain without light and $h_0=g_0L>0$. The unsaturated power gain is $e^{h_0}$; the saturated gain is $G=p_{\rm out}/p_{\rm in}$. Modulations are real parts of complex amplitudes times $e^{+i\omega t}$.

\paragraph{Theorem.} Under these assumptions the relative output modulation is $e^{-i\omega L/v}H(\omega)$ times the relative input modulation, with
\begin{equation}
H(\omega)=\frac{1+p_{\rm in}+i\omega\tau}{1+p_{\rm out}+i\omega\tau},
\qquad \ln G+p_{\rm in}(G-1)=h_0 .
\label{eq:H}
\end{equation}
The magnitude $|H|$ rises monotonically with $\omega\ge0$ from the floor $H(0)=(1+p_{\rm in})/(1+p_{\rm out})<1$ towards $1$.

Slow fluctuations are thus reduced, not removed, and the reduction is appreciable only if $p_{\rm out}-p_{\rm in}$ is not small compared with $1+p_{\rm out}$. The statement concerns relative fluctuations. Absolute power changes are multiplied by $GH$.

\section{Two lemmas}

\paragraph{Lemma 1 (reduction to one variable).} Let $h(t')=\int_0^L g\,dz$ be taken at fixed retarded time $t'=t-z/v$. Then
\begin{equation}
\tau\frac{dh}{dt'}=h_0-h-p_{\rm in}(t')\left(e^{h}-1\right),
\qquad p_{\rm out}(t')=p_{\rm in}(t')e^{h(t')} .
\label{eq:h}
\end{equation}

\emph{Proof.} Stimulated emission adds the power $gP$ per length. Each added photon, of energy $h_{\rm P}\nu$ with $h_{\rm P}$ Planck's constant, costs one carrier in the cross-section $wd$. Hence
\begin{align}
\frac{\partial P}{\partial z}+\frac1v\frac{\partial P}{\partial t}&=gP,\\
\frac{\partial N}{\partial t}&=J-\frac N\tau-\frac{gP}{h_{\rm P}\nu\,wd}.
\end{align}
Multiply the second equation by $\tau\Gamma a$ and use $\Gamma aN=g+\Gamma aN_0$:
\begin{equation}
\tau\frac{\partial g}{\partial t}=g_0-g-gp,\quad
g_0=\Gamma a(J\tau-N_0),\quad
P_{\rm sat}=\frac{h_{\rm P}\nu\,wd}{\Gamma a\tau}.
\label{eq:g}
\end{equation}
In the variables $(z,t')$ one has $\partial_t\to\partial_{t'}$ and $\partial_z\to\partial_z-v^{-1}\partial_{t'}$. The two time derivatives in the power equation cancel, leaving $\partial p/\partial z=gp$, while Eq.~(\ref{eq:g}) keeps its form. Integrating the power equation gives $p_{\rm out}=p_{\rm in}e^h$. In the integral of Eq.~(\ref{eq:g}) over $z$ the last term becomes
\begin{equation}
\int_0^L gp\,dz=\int_0^L\frac{\partial p}{\partial z}dz=p_{\rm out}-p_{\rm in}=p_{\rm in}(e^h-1),
\end{equation}
which proves Eq.~(\ref{eq:h}). This is the step that needs zero loss: every photon added to the beam is then counted at the output. $\square$

The finite transit time has not been neglected. It appears as the pure delay $L/v$.

\paragraph{Lemma 2 (steady state).} For constant $p_{\rm in}>0$ there is one steady gain, it satisfies the second relation in Eq.~(\ref{eq:H}), and $1<G<e^{h_0}$.

\emph{Proof.} Set $dh/dt'=0$ and $h=\ln G$ in Eq.~(\ref{eq:h}). The function $h+p_{\rm in}(e^h-1)$ increases with $h$, vanishes at $h=0$ and exceeds $h_0$ at $h=h_0$. It equals $h_0$ once, in between. $\square$

\section{Proof of the theorem}

Replace $p_{\rm in}$ by $p_{\rm in}(1+\mu)$ and $h$ by $\ln G+\delta h$, with $\mu$ and $\delta h$ small functions of $t'$. To first order,
\begin{align}
p_{\rm in}(1+\mu)(Ge^{\delta h}-1)
&\simeq p_{\rm in}(1+\mu)(G-1+G\,\delta h)\nonumber\\
&\simeq p_{\rm in}(G-1)+(p_{\rm out}-p_{\rm in})\mu+p_{\rm out}\,\delta h .
\end{align}
The constant terms in Eq.~(\ref{eq:h}) cancel by Lemma 2, and
\begin{equation}
\tau\frac{d\,\delta h}{dt'}=-(1+p_{\rm out})\delta h-(p_{\rm out}-p_{\rm in})\mu .
\label{eq:lin}
\end{equation}
For $\mu\propto e^{i\omega t'}$ the derivative becomes $i\omega$, so
\begin{equation}
\delta h=-\frac{p_{\rm out}-p_{\rm in}}{1+p_{\rm out}+i\omega\tau}\,\mu .
\end{equation}
The output is $p_{\rm in}(1+\mu)Ge^{\delta h}\simeq p_{\rm out}(1+\mu+\delta h)$. Its relative modulation is $\mu+\delta h$, whence
\begin{equation}
H=1-\frac{p_{\rm out}-p_{\rm in}}{1+p_{\rm out}+i\omega\tau}
=\frac{1+p_{\rm in}+i\omega\tau}{1+p_{\rm out}+i\omega\tau}.
\end{equation}
The minus sign is the suppression: more input burns more carriers and lowers the gain.

For the magnitude write $A=1+p_{\rm in}$, $B=1+p_{\rm out}$ and $x=\omega\tau$. Then
\begin{equation}
|H|^2=\frac{A^2+x^2}{B^2+x^2}=1-\frac{B^2-A^2}{B^2+x^2}.
\label{eq:mag}
\end{equation}
Since $B>A$, this increases with $x\ge0$ and tends to $1$. $\square$

\paragraph{Remark 1 (where the suppression arises).} The steady form of Eq.~(\ref{eq:g}) is $g=g_0/(1+p)$. Its linearization at fixed $z$ is $i\omega\tau\,\delta g=-(1+p)\delta g-gpm$. Because $\partial_z\ln p=g$, the relative modulation obeys $dm/dz=\delta g$, or
\begin{equation}
\frac{d\ln m}{dz}=-\frac{gp}{1+p+i\omega\tau}.
\label{eq:local}
\end{equation}
Thus $K=p/(1+p+i\omega\tau)$ in Eq.~(\ref{eq:K}) and $\varphi=1+p+i\omega\tau$ in Eq.~(\ref{eq:form}), which gives the theorem again. At $\omega=0$ the right side is $-g_0p/(1+p)^2$. The derivative of $p/(1+p)^2$ is $(1-p)/(1+p)^3$, so suppression per length is strongest where the local power equals $P_{\rm sat}$. At lower power the gain is hardly saturated; at higher power little gain is left to modulate.

\paragraph{Remark 2 (static curve).} Write the steady relation as $\ln p_{\rm out}+p_{\rm out}=\ln p_{\rm in}+p_{\rm in}+h_0$. Differentiation at fixed $h_0$ gives $(1+p_{\rm out})\,d\ln p_{\rm out}=(1+p_{\rm in})\,d\ln p_{\rm in}$. Hence $H(0)$ is the logarithmic slope of the static output curve.

\section{Time scale and best operating point}

\paragraph{Corollary 1 (step response).} Let the input rise by a small fraction $\mu$ at $t'=0$. With $\delta h(0)=0$, Eq.~(\ref{eq:lin}) gives
\begin{equation}
\frac{\mu+\delta h}{\mu}=H(0)+[1-H(0)]\,e^{-(1+p_{\rm out})t'/\tau}.
\label{eq:step}
\end{equation}
The output first follows the whole relative step, because the carriers have had no time to respond. It then relaxes to the floor in the time $\tau/(1+p_{\rm out})$. ``Fast'' therefore means $\omega\tau\gg1+p_{\rm out}$, not merely $\omega\tau\gg1$.

\paragraph{Corollary 2 (half-power frequency).} Setting $|H|^2=1/2$ in Eq.~(\ref{eq:mag}) gives $2A^2+2x^2=B^2+x^2$, so
\begin{equation}
\omega_{1/2}\tau=\sqrt{(1+p_{\rm out})^2-2(1+p_{\rm in})^2}.
\end{equation}
If the radicand is negative, the floor lies above $1/\sqrt2$ and no such frequency exists.

\paragraph{Corollary 3 (strongest suppression).} At fixed $h_0$, $\tau$ and $P_{\rm sat}$, the floor as a function of input is lowest when
\begin{equation}
p_{\rm in}p_{\rm out}=1,\qquad H(0)=p_{\rm in}=G^{-1/2}.
\label{eq:best}
\end{equation}

\emph{Proof.} As $p_{\rm in}\to0$, $G$ is bounded by $e^{h_0}$, so $p_{\rm out}\to0$ and $H(0)\to1$. For strong input, $p_{\rm out}-p_{\rm in}=h_0-\ln G<h_0$, hence $1-H(0)<h_0/(1+p_{\rm out})\to0$. A minimum lies between these limits. There $A/B$ is stationary, so $dA/A=dB/B$. Remark 2 in these variables reads $B\,dB/(B-1)=A\,dA/(A-1)$. Dividing it by the stationarity condition gives
\begin{equation}
\frac{B^2}{B-1}=\frac{A^2}{A-1}
\;\Rightarrow\; AB(B-A)=(B-A)(B+A).
\end{equation}
As $B\ne A$, $AB=A+B$, or $(A-1)(B-1)=1$. Inserting $p_{\rm out}=1/p_{\rm in}$ gives $H(0)=(1+p_{\rm in})/(1+1/p_{\rm in})=p_{\rm in}$ and $G=1/p_{\rm in}^2$. The steady relation becomes $-2\ln p_{\rm in}+1/p_{\rm in}-p_{\rm in}=h_0$, whose left side decreases with $p_{\rm in}$. The stationary point is therefore unique. $\square$

\section{Worked example}

The parameters are rough typical values for a 1550 nm InGaAsP/InP amplifier: $L=1$ mm, $w=2\ \mu$m, $d=0.1\ \mu$m, $\Gamma=0.3$, $a=2.5\times10^{-16}$ cm$^2$, $\tau=400$ ps and 25 dB of unsaturated gain. The photon energy is $1.2816\times10^{-19}$ J, so in SI units
\begin{equation}
P_{\rm sat}=\frac{(1.2816\times10^{-19})(2\times10^{-13})}{(0.3)(2.5\times10^{-20})(4\times10^{-10})}\ {\rm W}=8.54\ {\rm mW}.
\end{equation}
An input of 1 mW means $p_{\rm in}=0.117$. With $h_0=2.5\ln10=5.756$ the steady relation gives $G=23.29$, or 13.7 dB; as a check, $3.148+0.117\times22.29=5.756$. The output is 23.3 mW, $p_{\rm out}=2.726$, and
\begin{equation}
H(0)=\frac{1.117}{3.726}=0.300 .
\end{equation}
A slow 1\% input fluctuation leaves as 0.30\%. At equal mean photocurrent, the electrical fluctuation power of a detector is proportional to $|H|^2$, so this is a change of $-10.5$ dB. The absolute power change still grows, by $GH(0)=6.98$.

The half-power frequency is $\sqrt{3.726^2-2(1.117)^2}/(2\pi\tau)=1.34$ GHz, and the recovery time is $400/3.726=107$ ps. At 0.2, 1 and 10 GHz, $|H|$ is 0.326, 0.612 and 0.990.

These results were tested by a simulation in the laboratory frame, with 40 cells, a transit time of 12.3 ps and a relative modulation of $10^{-3}$. At the three frequencies the complex $H$ agreed with the theorem within $1.0\times10^{-3}$, and the response to a step, divided by the step, agreed with Eq.~(\ref{eq:step}) within $6\times10^{-4}$.

With everything but the input held fixed, the floor is 0.966 at 0.001 mW, 0.467 at 0.1 mW, 0.339 at 10 mW and 0.703 at 100 mW. A numerical search finds the minimum 0.284 at 2.43 mW. Since $2.43/8.544=0.284$, this agrees with Eq.~(\ref{eq:best}).

First-order theory has a limited range. A slow input change of $+50\%$ raises the output by 12.7\%, and one of $-50\%$ lowers it by 19.6\%; the linear law gives 15.0\% both ways. Most of the asymmetry follows from the shape of the static curve: a constant logarithmic slope of 0.300 would already give $1.5^{0.300}-1=+12.9\%$ and $0.5^{0.300}-1=-18.8\%$. The rest comes from the change of that slope, which is 0.289 at 1.5 mW and 0.332 at 0.5 mW.

\section{Real amplifiers}

\paragraph{Loss, recombination and gain compression.} Let the net gain be $g-\alpha$, the recombination rate $R(N)=A_rN+B_rN^2+C_rN^3$, and the gain $g=g_c/s$ with $g_c=\Gamma a(N-N_0)$ and $s=1+ep$. The factor $s$ describes fast intraband gain compression. With $r=\tau R'(N)$, linearization gives
\begin{align}
\delta g&=\frac{\delta g_c}{s}-\frac{gep}{s}m,\\
(i\omega\tau+r)\,\delta g_c&=-p(\delta g+gm).
\end{align}
Substitute the first line into the second and use $1-ep/s=1/s$:
\begin{equation}
\frac{d\ln m}{dz}=\frac{\delta g}{m}=-\frac{gp}{s^2(i\omega\tau+r+p/s)}-\frac{gep}{s}.
\label{eq:ext}
\end{equation}
The last term survives at frequencies far above $1/\tau$, as long as they stay below the inverse of the intraband times, of order a picosecond or less, which $s$ treats as zero. For $\alpha=0$ it equals $-e\,(dp/dz)/(1+ep)$, so the fast limit becomes $(1+ep_{\rm in})/(1+ep_{\rm out})$ instead of 1.

The corrections were computed at fixed input, $P_{\rm sat}$ and 25 dB unsaturated gain before loss. Rough values are $\alpha=10$ cm$^{-1}$ and $e=0.0123$. The recombination coefficients are $A_r=10^9$ s$^{-1}$, $B_r=10^{-10}$ cm$^3$/s and $C_r=1.2\times10^{-28}$ cm$^6$/s; $A_r$ and $C_r$ are on the high side, and $C_r$ was set so that $1/R'(N)=400$ ps at the unsaturated density.

\begin{center}
\begin{tabular}{lcccc}
 & $G$ (dB) & $H(0)$ & $|H|$, 10 GHz & $f_{1/2}$ (GHz)\\
theorem & 13.7 & 0.300 & 0.990 & 1.34\\
loss & 11.3 & 0.299 & 0.994 & 1.12\\
recombination & 13.3 & 0.283 & 0.992 & 1.21\\
compression & 13.6 & 0.299 & 0.960 & 1.39\\
all three & 10.9 & 0.277 & 0.971 & 1.06
\end{tabular}
\end{center}

Loss hardly moves the floor here, although it lowers the output. Two effects oppose each other. With $e=0$ and $r=1$, Eq.~(\ref{eq:ext}) becomes $d\ln m=-[g/(g-\alpha)]\,dp/(1+p+i\omega\tau)$. The smaller final power weakens suppression, while the factor $g/(g-\alpha)>1$ strengthens it. Their near cancellation belongs to these numbers. Together the three effects lower the floor by about 7\% and the half-power frequency by about 21\%, relative to the theorem. These percentages also belong to the chosen numbers. With $A_r=10^8$ s$^{-1}$ and $C_r$ reset by the same condition, the three effects give a floor of 0.261 and a half-power frequency of 0.99 GHz; with $\alpha=30$ cm$^{-1}$ in addition they give 0.338 and 0.67 GHz. Slow suppression and nearly full fast transmission remain in all these cases.

\paragraph{Added noise.} Suppressing input noise does not make the amplifier noiseless. Spontaneous emission feeds the signal polarization with spectral density $n_{\rm sp}g\,h_{\rm P}\nu$ per length, where $n_{\rm sp}$ is the inversion factor. For constant $n_{\rm sp}$, $d\rho/dz=g\rho+n_{\rm sp}gh_{\rm P}\nu$ gives $\rho=n_{\rm sp}h_{\rm P}\nu(G-1)$ at the output. A complex noise field $n$ changes the power by $2\sqrt{P_{\rm out}}\,{\rm Re}\,n$ to first order. The two-sided density of ${\rm Re}\,n$ is $\rho/2$, so the relative power noise is $2\rho/P_{\rm out}$ two-sided and $4\rho/P_{\rm out}$ one-sided. This estimate omits the reaction of the gain to the added noise, and also the noise of carrier supply and recombination. By Eq.~(\ref{eq:local}), relative noise added where the power is $p$ is multiplied on its way to the output by $(1+p+i\omega\tau)/(1+p_{\rm out}+i\omega\tau)$, whose magnitude is at most 1. For the optical noise at given $n_{\rm sp}$ the estimate is therefore an upper value, approached when $\omega\tau\gg1+p_{\rm out}$; slow added noise is lower. For an assumed constant $n_{\rm sp}=2$ it is $-150$ dB/Hz. In fact $n_{\rm sp}$ rises as the gain saturates: with $n_{\rm sp}=N/(N-N_0)$ and $N_0=10^{18}$ cm$^{-3}$ the value is about 1.5 dB higher. These are the fast values. At low frequency, weighting each contribution with the factor above gives about $-158$ dB/Hz for $n_{\rm sp}=2$ and $-156$ dB/Hz for $n_{\rm sp}=N/(N-N_0)$. Slow input noise at $-140$ dB/Hz is suppressed to about $-150$ dB/Hz and still exceeds this. The added noise takes over only for inputs quieter than about $-148$ and $-146$ dB/Hz respectively, and these limits fall by a further 3 to 4 dB if the carriers spent on the added photons are counted.

\paragraph{Remaining conditions.} Over an assumed 60 nm and both polarizations, the forward spontaneous emission is 0.086 mW for $n_{\rm sp}=2$, or 1\% of $P_{\rm sat}$. With $n_{\rm sp}=N/(N-N_0)$ the forward and backward emission are about 0.12 and 0.18 mW, and their load on the gain raises the floor from 0.300 to about 0.307. The load matters more for weak inputs: at 0.1 mW the floor rises from 0.467 to about 0.50. Facets of reflectivity $10^{-4}$ give a gain ripple of 0.04 dB if the single-pass gain is held at its saturated value. For a slowly tuned signal that itself saturates the gain, the ripple acts like a slow input change and is reduced by the factor $H(0)$, to about 0.01 dB. Heating is not modelled, so ``slow'' means slow for the carriers yet fast compared with temperature changes. The remaining figures are in the numerical output below.

\section*{Table of computed values}
\begin{verbatim}
wavelength 1550 nm, length 1.0 mm, group index 3.7
active width 2.0 um, thickness 0.1 um, confinement 0.3
differential gain 2.50e-16 cm2, transparency density 1.00e+18 cm-3
carrier lifetime 400 ps, photon energy 1.2816e-19 J
unsaturated gain 25.0 dB, h0 = 5.7565, g0 = 57.56 1/cm
unsaturated carrier density 1.768e+18 cm-3
saturation power 8.544 mW
input 1.00 mW, p_in = 0.1170
saturated gain G = 23.287 = 13.67 dB, ln G = 3.1479
output 23.29 mW, p_out = 2.7256
floor H(0) = 0.2998, |H|^2 = -10.46 dB
absolute slow power gain G*H(0) = 6.982
zero frequency 0.4445 GHz, pole frequency 1.4824 GHz
half-power frequency 1.3425 GHz
step recovery time 107.4 ps, transit time 12.34 ps
f = 0.2 GHz: |H| formula 0.3258, simulation 0.3258
f = 1.0 GHz: |H| formula 0.6120, simulation 0.6120
f = 10.0 GHz: |H| formula 0.9902, simulation 0.9911
largest error in H: along device 2.1e-10, space-time 9.9e-04
largest error in step response 6.0e-04
input 0.001 mW: gain 24.85 dB, H(0) = 0.9656
input 0.100 mW: gain 19.99 dB, H(0) = 0.4670
input 1.000 mW: gain 13.67 dB, H(0) = 0.2998
input 10.000 mW: gain 6.64 dB, H(0) = 0.3392
input 100.000 mW: gain 1.64 dB, H(0) = 0.7026
strongest suppression: input 2.43 mW, H(0) = 0.2839
assumed loss 10 1/cm, compression volume 1e-17 cm3
compression e = 0.01234, e*p_out = 0.0336
recombination A = 1.0e+09 1/s, B = 1.0e-10 cm3/s, C = 1.22e-28 cm6/s
ideal model: G 13.67 dB, H(0) 0.2998, |H(10 GHz)| 0.9902, half-power 1.343 GHz
waveguide loss: G 11.27 dB, H(0) 0.2987, |H(10 GHz)| 0.9936, half-power 1.118 GHz
cubic recombination: G 13.29 dB, H(0) 0.2831, |H(10 GHz)| 0.9923, half-power 1.211 GHz
gain compression: G 13.63 dB, H(0) 0.2994, |H(10 GHz)| 0.9602, half-power 1.390 GHz
all three: G 10.92 dB, H(0) 0.2774, |H(10 GHz)| 0.9709, half-power 1.058 GHz
fast limit with gain compression alone 0.9691
assumed inversion factor 2.0, emission width 60 nm
spontaneous emission 0.086 mW, 1.00 % of saturation power
added noise -150.1 dB/Hz, random-field simulation -150.1 dB/Hz
input noise equal to it after slow suppression -139.6 dB/Hz
facet reflectivity 1e-04: gain ripple 0.040 dB
slow input +50 %: output +12.65 %, -50 %: -19.58 %, linear law 14.99 %
\end{verbatim}
